# Polarization of wurtzite AlN relative to its layered hexagonal reference

## Problem

Wurtzite AlN can be turned continuously into a crystal of flat hexagonal sheets by sliding the N sublattice against the Al sublattice along the $c$ axis. The stacked crystal of flat sheets has an inversion centre and serves as the zero of polarization. The hexagonal cell holds two Al and two N atoms, in fractional coordinates

$$
\begin{aligned}
\text{Al: }&(\tfrac13,\tfrac23,0),\quad(\tfrac23,\tfrac13,\tfrac12),\\
\text{N: }&(\tfrac13,\tfrac23,u),\quad(\tfrac23,\tfrac13,u-\tfrac12).
\end{aligned}
$$

The direction $+z$ points from an Al atom at height 0 to the N atom at height $uc$ straight above it. Use the rough typical values $a=3.11$ Å, $c=4.98$ Å and $u=0.38$ for wurtzite, and $u=0.50$ for the layered reference. Both structures have the same $a$ and $c$. The Born charge along $c$ is $+2.6\,e$ for Al, taken as constant along the path. The macroscopic electric field is zero.

(a) Show that the layered structure has an inversion centre and that wurtzite has none.

(b) Derive the polarization of wurtzite relative to the reference, with its sign, and evaluate it.

(c) Polarization in a periodic crystal is defined only up to a quantum. Does this threaten the answer?

(d) How accurate is the estimate, and what does it say about a real film?

## Hints

1. An inversion that maps the Al sublattice onto itself must exchange the two Al atoms. See where it sends an N atom.
2. The Born charge gives the change of the cell dipole per unit displacement of an atom. Moving the whole crystal rigidly changes nothing, which fixes the charge of N.
3. Both the cell dipole and the cell volume are proportional to $c$.
4. For (c), compare the result with half of $ec/\Omega$, where $\Omega$ is the cell volume, and ask which charges could have been moved by a lattice vector unnoticed.

## Solution

### (a) Symmetry

An inversion centred on an Al atom fails. Centred on the first one, it sends the in-plane position $(\frac23,\frac13)$ of the second to $(0,1)$, where there is no atom. The inversion must therefore exchange the two Al atoms, so up to lattice vectors it is

$$
\mathbf r\;\to\;(1,1,\tfrac12)-\mathbf r .
$$

The first N atom goes to $(\frac23,\frac13,\frac12-u)$. This must be the second N site up to a whole cell:

$$
\tfrac12-u=u-\tfrac12+m\quad\Rightarrow\quad 2u=1-m,\qquad m\ \text{integer}.
$$

Between $u=0$ and $u=1$, where N would sit on top of Al, the one solution is $u=\frac12$. The layered structure is centrosymmetric, and wurtzite with $u=0.38$ is not.

The same operation turns a crystal with parameter $u$ into one with parameter $1-u$. Inversion reverses polarization, so measured from the reference

$$
P(1-u)=-P(u).
$$

The bond lengths show what the path does. The axial neighbours of Al lie at distances $uc$ and $(1-u)c$. Three more N atoms lie at lateral distance $a/\sqrt3$ and at a height $(\frac12-u)c$ below the Al atom, hence at

$$
d=\sqrt{\frac{a^2}{3}+\left(\tfrac12-u\right)^2c^2}.
$$

In wurtzite this gives one axial and three basal bonds, all of 1.892 Å, and a distant axial neighbour at 3.088 Å. In the reference there are three in-plane bonds of 1.796 Å and two axial neighbours at 2.490 Å. Fourfold coordination has become threefold coordination in a flat sheet.

### (b) Polarization

Atomic units are used in the algebra, so $e=1$. At zero macroscopic field and fixed cell, the Born charge $Z_i$ of atom $i$ for motion along $c$ is defined by

$$
\Omega\,dP=\sum_i Z_i\,dz_i .
$$

It counts the nuclear charge and all the electronic charge that flows when the atom moves, so it need not equal the static charge on the atom. The threefold axis keeps the polarization along $z$.

The two Al atoms are equivalent by symmetry, as are the two N atoms. Under a rigid shift $dz$ of everything, the dipole of a neutral cell does not change:

$$
0=(2Z_{\rm Al}+2Z_{\rm N})\,dz\quad\Rightarrow\quad Z_{\rm N}=-Z_{\rm Al}\equiv-Z^* .
$$

The result therefore depends only on the relative motion of the sublattices, and Al may be held fixed. Both N atoms then move by $dz=c\,du$, and

$$
\Omega\,dP=-2Z^*c\,du .
$$

Integrate from the reference, $u'=\frac12$, to the wurtzite value $u$. Exchanging the limits removes the minus sign:

$$
P=-\frac{2c}{\Omega}\int_{1/2}^{u}Z^*(u')\,du'
=\frac{2c}{\Omega}\int_{u}^{1/2}Z^*(u')\,du' .
$$

With $\Delta u=\frac12-u$ and the path average $\bar Z=\frac1{\Delta u}\int_u^{1/2}Z^*du'$, this is $P=2c\bar Z\Delta u/\Omega$. The basal area is $\frac{\sqrt3}{2}a^2$, so $\Omega=\frac{\sqrt3}{2}a^2c$ and

$$
P=\frac{2c\,\bar Z\,\Delta u}{\frac{\sqrt3}{2}a^2c}=\frac{4\bar Z\,\Delta u}{\sqrt3\,a^2}.
$$

The approximation lies in replacing $\bar Z$ by the constant 2.6. The length $c$ cancels because $\Delta u$ is a fraction of $c$. At a fixed displacement in ångström it would not cancel.

The sign is positive. On the way to wurtzite the N atoms move down, and they carry negative charge. Equivalently, each flat sheet puckers with its Al atoms above its N atoms.

For the numbers, the basal area is 8.376 Å$^2$ and the volume 41.71 Å$^3$. The relative displacement is $0.12\times4.98=0.5976$ Å, and the cell dipole is

$$
2\times2.6\,e\times0.5976\ \text{Å}=3.1075\ e\,\text{Å}.
$$

Since $1\ e/\text{Å}^2=1602\ \mu\text{C/cm}^2$,

$$
P=\frac{3.1075}{41.71}\times1602\ \mu\text{C/cm}^2
\approx119\ \mu\text{C/cm}^2=1.19\ \text{C/m}^2 .
$$

With two-digit inputs the answer is about 1.2 C/m$^2$, along $+z$.

### (c) The polarization quantum

Suppose the two structures are treated separately and only their formal polarizations are known. Each is a sum over ion cores and electron centres, and each centre may be counted in any cell. Moving an electron pair by one cell along $z$ changes the cell dipole by $2c$. Moving an Al core of charge $+3$ changes it by $3c$. Combining the two gives a change of $c$, so the formal quantum is

$$
P_q=\frac{ec}{\Omega}=191.3\ \mu\text{C/cm}^2 .
$$

Half of it is 95.6 µC/cm$^2$, which is less than our result. Choosing the smallest possible difference would give $119.4-191.3=-71.9$ µC/cm$^2$, wrong in both size and sign.

The integral in (b) has no such freedom, because it follows the charge continuously. If the ion displacements are tracked and the electrons stay paired, the remaining ambiguity is $2P_q=382.6$ µC/cm$^2$. Half of that exceeds 119 µC/cm$^2$, so the smallest difference is then the right one. Splitting the path into short steps makes the choice safer still. All this requires an insulator along the whole path: if the gap closes, charge can flow through the crystal and the argument fails. For AlN this is assumed here. The model below has an open gap by construction, so it tests the reasoning and not this assumption.

The reference itself deserves a check. Inversion sends its set of formal values to minus itself, which permits zero or half a quantum. For closed-shell ions Al$^{3+}$ and N$^{3-}$, the coordinates above with $u=\frac12$ give the cell dipole

$$
3c\left(0+\tfrac12\right)-3c\left(\tfrac12+0\right)=0 .
$$

The value is zero. Covalent mixing cannot turn it into half a quantum continuously as long as inversion symmetry and the gap survive.

A small quantum model tests this reasoning. It puts one $s$ orbital on each Al and three $p$ orbitals on each N of the same crystal, with 12 electrons per cell. The site energies differ by 8.0 eV, and the hopping amplitude is 3.0 eV at 1.9 Å and decays with distance. The gap of this model never falls below the site energy difference of 8.0 eV, and it reaches this bound at the zone centre. The sampled points omit the zone centre, and on them the smallest gap is 8.23 eV. The dipole change from reference to wurtzite was computed in two ways:

- from Berry phases of the occupied states at the two ends: $0.72186\,ec$;
- from Born charges, found from the current that flows as the atoms move and integrated over $u$: $0.72188\,ec$.

The reference dipole came out as $-3.00000\,ec$. It is an integer, as required. It differs from the zero above because one N atom was counted one cell higher, which shifts the dipole by $-3ec$.

### (d) Accuracy and real films

The formula gives the sensitivities directly. Since $P\propto\bar Z$, raising the Born charge by 0.1 adds 4.6 µC/cm$^2$. Since $P\propto\frac12-u$, raising $u$ by 0.005 removes 5.0 µC/cm$^2$. Each is about 4% of $P$.

The model of part (c) illustrates the error of a constant Born charge. Its charge is 3.138 in wurtzite and 2.963 in the reference, with a path average of 3.008. Using the wurtzite value throughout would overestimate its polarization, because the average lies 4.1% lower. These are not AlN values, and the trend does not carry over. First-principles calculations for AlN give about 1.35 C/m$^2$ from the flat reference. With the $a$ and $u$ used here, that corresponds to a path average near 2.9 instead of 2.6. If the whole difference is assigned to the Born charge, the constant value 2.6 makes our result too small by roughly 16 µC/cm$^2$, more than either of the shifts above. Part of the difference may instead come from the rounded $a$ and $u$.

Temperature and field add smaller or similar amounts:

- Heating by 300 K with a rough expansion coefficient of $5\times10^{-6}$ K$^{-1}$ enlarges $a$ and lowers $P$ by 0.36 µC/cm$^2$, at fixed $u$ and $Z^*$. A thermal shift of $u$ is not included.
- A field of 5 MV/cm induces $\varepsilon_0(\varepsilon_r-1)E=4.0$ µC/cm$^2$ for a rough relative permittivity $\varepsilon_r=10$. This is the linear response, and it vanishes when the field is removed.

Now consider a film cut between the sheets. Flat sheets leave no surface charge, and puckering them at zero field brings 119 µC/cm$^2$ to the faces. If nothing compensated this charge, linear electrostatics would give a field

$$
E=\frac{P}{\varepsilon_0\varepsilon_r}=135\ \text{MV/cm},
$$

far above a rough breakdown field of 10 MV/cm. The linear formula cannot be trusted at such a field, but it shows that a thick film cannot remain wurtzite of a single polarity unless electrodes, defects, adsorbed species or mobile carriers compensate most of the charge.

In a ferroelectric capacitor one measures the charge transferred on reversal. By the symmetry in (a), complete reversal transfers $2P=239$ µC/cm$^2$. The parameters used here are typical of AlN itself. Switchable films are often alloyed with scandium, and their remanent polarization, half the reversal charge, is very roughly 100 µC/cm$^2$. The estimate therefore has the right size, but it is not a prediction for the alloy, whose $a$, $u$ and $Z^*$ differ. Real films also break the assumption of complete switching: if a tenth of the area stays unswitched, the transferred charge falls by a tenth, or about 24 µC/cm$^2$. The atoms need not move uniformly through the flat structure during switching. If the crystal stays insulating, another path between the same end states can change the transferred charge per area only by whole multiples of $e/A$, where $A$ is the basal area of the cell that repeats during the motion. For uniform motion this step is $P_q$. For non-uniform motion the repeating cell can be wider and the step smaller.

## Variation 1: a reference with its own lattice constants

Suppose the layered crystal is given different lattice constants, while wurtzite keeps $a=3.11$ Å. Does its polarization relative to the reference change?

Divide the path in two. First strain the flat crystal to the wurtzite lattice constants while keeping $u=\frac12$. With the coordinates of the problem, which pair each Al with an N in the same sheet, the ionic dipole in (c) is zero for any $a$ and $c$. Inversion symmetry keeps the polarization there while the gap stays open. Then slide the sublattices at fixed cell, as in (b). The first part contributes nothing, so the answer is still 119 µC/cm$^2$, and the $a$ in the formula is that of wurtzite.

In the quantum model, a reference with $a=3.30$ Å and $c=4.20$ Å again has the dipole $-3.00000\,ec$, with the same counting of cells as before.

## Variation 2: starting from the ideal internal parameter

Now measure the polarization from a wurtzite crystal with $u=\frac38$, at the same $a$ and $c$. The value $\frac38$ belongs to ideal tetrahedra. Equal axial and basal bonds require

$$
u^2c^2=\frac{a^2}{3}+\left(\tfrac14-u+u^2\right)c^2
\quad\Rightarrow\quad u=\frac14+\frac{a^2}{3c^2},
$$

and the ideal ratio $c^2/a^2=\frac83$ gives $u=\frac14+\frac18=\frac38$.

The displacement parameter is now $0.375-0.380=-0.005$, so with the same Born charge

$$
P=\frac{4\times2.6\times(-0.005)}{\sqrt3\,a^2}\;\to\;-5.0\ \mu\text{C/cm}^2 .
$$

The crystal is the same, yet with exactly these parameters the number is 24 times smaller and has the opposite sign. The difference 0.005 is as large as the possible rounding error of $u=0.38$, so this number illustrates the change of reference and is not an estimate for AlN. Neither value is wrong: they answer different questions. The starting crystal here is itself polar, so $-5.0$ µC/cm$^2$ is a difference between two polar states and says nothing about the charge transferred on reversal. For that, the centrosymmetric reference midway between the two orientations is the suitable zero. The remaining figures are listed in the numerical output.

## Computed values

```
a: 3.11 angstrom
c: 4.98 angstrom
u wurtzite: 0.38
u layered reference: 0.50
change of u: 0.12
Born charge: 2.6 e
cell volume: 41.71 angstrom^3
basal area: 8.376 angstrom^2
Al-N relative displacement: 0.5976 angstrom
wurtzite axial bond: 1.892 angstrom
wurtzite basal bond: 1.892 angstrom
wurtzite long axial distance: 3.088 angstrom
reference in-plane bond: 1.796 angstrom
reference axial distance: 2.490 angstrom
cell dipole: 3.1075 e angstrom
P in atomic units: 0.02086 e/bohr^2
P: 119.4 uC/cm2
P converted: 1.194 C/m2
formal quantum e*c/volume: 191.3 uC/cm2
half formal quantum: 95.6 uC/cm2
electronic quantum, paired spins: 382.6 uC/cm2
P wrongly folded: -71.9 uC/cm2
ideal switching charge 2P: 238.7 uC/cm2
P change for Z +0.1: 4.59 uC/cm2
P change for u +0.005: -4.97 uC/cm2
P part from u minus 3/8: -4.97 uC/cm2
assumed expansion: 5.0 1e-6/K
assumed heating: 300 K
P change from a expansion: -0.36 uC/cm2
assumed relative permittivity: 10
applied field: 5.0 MV/cm
linear dielectric response: 3.98 uC/cm2
uncompensated depolarizing field: 135 MV/cm
rough breakdown field: 10 MV/cm
model site energy difference: 8.0 eV
model hopping at its length: 3.0 eV
model hopping length: 1.9 angstrom
model smallest gap: 8.23 eV
model reference dipole/(e*c): -3.00000
model reference, other a and c: -3.00000
model dipole change, Berry phase: 0.72186 e*c
model dipole change, current: 0.72188 e*c
model Born charge, wurtzite: 3.138 e
model Born charge, reference: 2.963 e
model Born charge, path average: 3.008 e
model average/wurtzite minus 1: -4.1 %
```
